# Linear Screening Length of a Doped Parabolic-Band Semiconductor at Arbitrary Degeneracy

Suppose that a heavily doped contact layer holds $2\times10^{18}$ electrons per cm³ of effective mass $0.07\,m_0$, at 300 K and relative permittivity 13. The Debye formula, which assumes Maxwell–Boltzmann statistics, gives a screening length of 3.05 nm. With the correct statistics the same model gives 4.69 nm. The Debye value is 35% too short relative to this, and it overestimates the flat-band capacitance of the layer by 54%. The Thomas–Fermi formula, which assumes zero temperature, does better here (4.45 nm), but at $10^{16}$ cm⁻³ it gives 10.8 nm where the model requires 43.3 nm. A single expression is needed that holds between these limits as well as in them.

## Assumptions and statement

Let $q>0$ be the elementary charge, $\varepsilon$ the permittivity, $k_B$ Boltzmann's constant and $T$ the temperature. The electrostatic potential $\psi$ is zero in the neutral bulk. Positive $\psi$ lowers the electron energy by $q\psi$ and attracts electrons. The assumptions are these.

- **A1.** Electrons occupy one isotropic parabolic band of mass $m$ with two spin states.
- **A2.** The donor density $N$ is uniform, fully ionized and unaffected by $\psi$. Holes are neglected.
- **A3.** The electrons are in equilibrium, so the Fermi level $E_F$ is flat. Their density at each point is that of a uniform gas with the local band edge.
- **A4.** Interactions enter through the mean electrostatic potential alone.

Write $E_c$ for the bulk band edge, $\eta=(E_F-E_c)/k_BT$, and

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty x^j f\,dx,\qquad f=\frac{1}{1+e^{x-\eta}},\qquad j>-1 .$$

**Theorem.** Under A1–A4, a small planar disturbance in a half-space $x>0$ that vanishes deep in the bulk obeys $\psi=\psi_s e^{-x/\lambda}$ to first order in $\psi_s$, where

$$\lambda^2=\frac{\varepsilon k_BT}{q^2N_cF_{-1/2}(\eta)}=\lambda_D^2R,\qquad \lambda_D^2=\frac{\varepsilon k_BT}{q^2N},\qquad R=\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)},$$

$$N=N_cF_{1/2}(\eta),\qquad N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Moreover $R>1$, so $\lambda$ exceeds the Debye length $\lambda_D$ at every finite $\eta$.

## Two lemmas

**Lemma 1 (density).** The bulk density is $n=N_cF_{1/2}(\eta)$.

*Proof.* Each spin has $d^3k/(2\pi)^3$ states per unit volume. With two spins and $d^3k=4\pi k^2dk$,

$$n=\frac{1}{\pi^2}\int_0^\infty k^2f\,dk .$$

Measure energy from the band edge by $x=\hbar^2k^2/(2mk_BT)=k^2/k_T^2$, where $k_T=\sqrt{2mk_BT}/\hbar$. Then $k=k_T\sqrt x$ and $dk=k_Tdx/(2\sqrt x)$, so

$$n=\frac{k_T^3}{2\pi^2}\int_0^\infty\sqrt x\,f\,dx
=\frac{k_T^3}{2\pi^2}\,\Gamma(3/2)\,F_{1/2}=\frac{k_T^3}{4\pi^{3/2}}F_{1/2},$$

because $\Gamma(3/2)=\sqrt\pi/2$. Substituting $k_T$ turns the prefactor into $N_c$. ∎

**Lemma 2 (derivative).** For $j>0$, $dF_j/d\eta=F_{j-1}$.

*Proof.* Since $f$ depends on $x-\eta$, $\partial f/\partial\eta=-\partial f/\partial x$. Integration by parts gives

$$\frac{dF_j}{d\eta}=\frac{1}{\Gamma(j+1)}\left\{-\left[x^jf\right]_0^\infty+j\int_0^\infty x^{j-1}f\,dx\right\}.$$

The bracket vanishes at zero because $j>0$, and at infinity because $f$ falls exponentially. As $\Gamma(j+1)=j\Gamma(j)$, the remainder is $F_{j-1}$. ∎

Direct differentiation also gives $\partial f/\partial\eta=f(1-f)$, and hence

$$F_{-1/2}=\frac{1}{\Gamma(3/2)}\int_0^\infty\sqrt x\,f(1-f)\,dx .$$

The factor $f(1-f)$ is small for states that are nearly full or nearly empty. The order one half counts the electrons; the order minus one half counts those states whose occupation can respond.

## Proof of the theorem

By A3, the potential changes the distance from band edge to Fermi level from $\eta$ to $\eta+u$, with $u=q\psi/k_BT$. The charge density is $q(N-n)$, so Poisson's equation $\psi''=-q(N-n)/\varepsilon$ reads

$$\psi''=\frac{q}{\varepsilon}\left[N_cF_{1/2}(\eta+u)-N\right].\tag{1}$$

Bulk neutrality requires $N=N_cF_{1/2}(\eta)$. This fixes one value of $\eta$, because $F_{1/2}$ rises steadily from zero to infinity. Lemma 2 gives $F_{1/2}(\eta+u)=F_{1/2}(\eta)+uF_{-1/2}(\eta)+O(u^2)$. The constant terms cancel, leaving

$$\psi''=\frac{qN_cF_{-1/2}}{\varepsilon}\,\frac{q\psi}{k_BT}=\frac{\psi}{\lambda^2}.$$

The general solution is $Ae^{-x/\lambda}+Be^{x/\lambda}$. Decay into the bulk requires $B=0$, and the surface value gives $A=\psi_s$. Replacing $N_c$ by $N/F_{1/2}$ gives $\lambda^2=\lambda_D^2R$. Finally, $0<f(1-f)<f$ at every finite energy. Comparing the integrals for $F_{-1/2}$ and $F_{1/2}$ gives $F_{-1/2}<F_{1/2}$, so $R>1$. ∎

**Remark 1 (compressibility and capacitance).** With $\mu=k_BT\eta$, Lemma 2 gives $dn/d\mu=N_cF_{-1/2}/k_BT$. Therefore

$$\lambda^2=\frac{\varepsilon}{q^2}\frac{d\mu}{dn}.\tag{2}$$

A gas whose density changes little with chemical potential screens weakly. The surface field has magnitude $|\psi_s|/\lambda$. By Gauss's law the semiconductor charge per area has magnitude $\varepsilon|\psi_s|/\lambda$, so the flat-band capacitance per area is $\varepsilon/\lambda$. This is why an underestimated $\lambda$ overestimates the capacitance.

## The two limits

**Corollary 1 (dilute gas).** For $N\ll N_c$, $R=1+N/(\sqrt8N_c)+\cdots$, and $\lambda\to\lambda_D$.

*Proof.* Put $\zeta=e^\eta\ll1$. Then $f=\zeta e^{-x}-\zeta^2e^{-2x}+\cdots$. Since $\int_0^\infty x^je^{-sx}dx=\Gamma(j+1)/s^{j+1}$,

$$F_{1/2}=\zeta-\frac{\zeta^2}{2\sqrt2}+\cdots,\qquad
F_{-1/2}=\zeta-\frac{\zeta^2}{\sqrt2}+\cdots .$$

The quotient is $1+\zeta(1/\sqrt2-1/(2\sqrt2))=1+\zeta/\sqrt8$. To this order $\zeta=N/N_c$. ∎

**Corollary 2 (degenerate gas).** Let $E_{F0}=\hbar^2(3\pi^2N)^{2/3}/(2m)$ be the zero-temperature Fermi energy above the band edge, and $\eta_0=E_{F0}/k_BT\gg1$. Then

$$R=\frac{2\eta_0}{3}\left(1+\frac{\pi^2}{12\eta_0^2}+\cdots\right),\qquad
\lambda^2\to\lambda_{TF}^2=\frac{2\varepsilon E_{F0}}{3q^2N}.$$

*Proof.* Let $G(x)=\tfrac23x^{3/2}$, so that $G'=\sqrt x$. Integration by parts gives $\int\sqrt x f\,dx=\int G(-\partial f/\partial x)\,dx$. The weight $-\partial f/\partial x$ is a narrow even peak about $x=\eta$, with unit area and second moment $\pi^2/3$, up to exponentially small corrections from the lower limit. Expanding $G$ about the peak gives

$$\int_0^\infty\sqrt x f\,dx=G(\eta)+\frac{\pi^2}{6}G''(\eta)+\cdots
=\frac23\eta^{3/2}\left(1+\frac{\pi^2}{8\eta^2}+\cdots\right).$$

Its derivative is $\eta^{1/2}(1-\pi^2/(24\eta^2)+\cdots)$. The common factor $1/\Gamma(3/2)$ cancels in the quotient:

$$R=\frac{2\eta}{3}\left(1+\frac{\pi^2}{8\eta^2}+\frac{\pi^2}{24\eta^2}+\cdots\right)
=\frac{2\eta}{3}\left(1+\frac{\pi^2}{6\eta^2}+\cdots\right).$$

At zero temperature the same density gives the integral $\tfrac23\eta_0^{3/2}$. Equating the two yields $\eta_0=\eta(1+\pi^2/(12\eta^2)+\cdots)$, or $\eta=\eta_0(1-\pi^2/(12\eta_0^2)+\cdots)$. Inserting this leaves $\pi^2/6-\pi^2/12=\pi^2/12$ in the bracket. Multiplying the leading term by $\lambda_D^2$ gives $\lambda_{TF}^2$. ∎

At fixed temperature, mass and permittivity, $\lambda_D\propto N^{-1/2}$, while $\lambda_{TF}\propto N^{-1/6}$ because $E_{F0}\propto N^{2/3}$. Extra doping therefore shortens the screening length much less once the gas is degenerate.

## Worked example

For the layer of the opening paragraph, $N_c=4.6475\times10^{17}$ cm⁻³. Hence $F_{1/2}=N/N_c=4.303$. Solving for the Fermi level gives $\eta=2.900$, which places it 0.075 eV above the band edge, and $F_{-1/2}=1.817$. Then

$$R=\frac{4.303}{1.817}=2.368,\qquad
\lambda=3.047\ \mathrm{nm}\times\sqrt{2.368}=4.69\ \mathrm{nm}=46.9\ \text{Å}.$$

As a test, equation (1) was solved numerically without linearization, for a surface potential of $10^{-3}k_BT/q$. The decay between depths $\lambda$ and $4\lambda$ gave 4.690 nm, in agreement with the theorem.

Here $E_{F0}=0.0827$ eV, so $\eta_0=0.0827/0.02585=3.20$. Corollary 2 gives $R\simeq2.133\times1.080=2.30$, which is 3% below the full value. Its leading term alone gives the Thomas–Fermi length, which is 5% below $\lambda$.

With all settings but the doping held fixed, the lengths in nm are:

| $N$ (cm⁻³) | $\eta$ | $\lambda$ | $\lambda_D$ | $\lambda_{TF}$ |
|---|---|---|---|---|
| $10^{16}$ | −3.83 | 43.26 | 43.10 | 10.76 |
| $10^{17}$ | −1.46 | 14.13 | 13.63 | 7.33 |
| $10^{18}$ | 1.51 | 5.65 | 4.31 | 5.00 |
| $10^{19}$ | 9.26 | 3.42 | 1.36 | 3.40 |

At $10^{18}$ cm⁻³ neither limit serves well: relative to $\lambda$, the Debye length is 24% short and the Thomas–Fermi length 12% short. In each row $\lambda$ exceeds both limiting lengths, so neither averaging them nor choosing the larger would reproduce it.

At fixed $N=2\times10^{18}$ cm⁻³, mass and permittivity, $\lambda$ rises from 4.61 nm at 250 K to 4.88 nm at 400 K. This is a 6% rise, whereas $\lambda_D\propto\sqrt T$ would rise by 26%. Corollary 2 explains the weak dependence: the leading length does not contain $T$, and the first correction to $\lambda^2$ is of relative order $(k_BT/E_{F0})^2$. That correction alone gives a rise of 4%, so it accounts for most of the change but not all of it.

## How small must the potential be?

**Proposition (surface field).** Let $F_{-3/2}$ denote $dF_{-1/2}/d\eta$ and let $u_s=q\psi_s/k_BT$. Within A1–A4 the surface field has magnitude

$$|\psi'(0)|=\frac{|\psi_s|}{\lambda}\left[1+\frac{F_{-3/2}}{6F_{-1/2}}u_s+O(u_s^2)\right].$$

*Proof.* Multiply equation (1) by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$. Since $d\psi=(k_BT/q)\,du$ and $F_{1/2}$ is the derivative of $F_{3/2}$,

$$(\psi')^2=\frac{2k_BTN_c}{\varepsilon}\left[F_{3/2}(\eta+u)-F_{3/2}(\eta)-uF_{1/2}(\eta)\right].$$

Expanding $F_{3/2}(\eta+u)$ to third order, the terms of order zero and one cancel:

$$(\psi')^2=\frac{k_BTN_cF_{-1/2}}{\varepsilon}u^2\left[1+\frac{F_{-3/2}}{3F_{-1/2}}u+\cdots\right].$$

By the definition of $\lambda$, the prefactor is $(k_BT/q)^2u^2/\lambda^2=\psi^2/\lambda^2$. The square root halves the correction in the bracket. ∎

In the dilute limit $F_{-3/2}/F_{-1/2}\to1$, and the relative correction is $u_s/6$. In the degenerate limit $F_{-1/2}\propto\sqrt\eta$, so the ratio is $1/(2\eta)$ and the correction is $q\psi_s/[12(E_F-E_c)]$. The potential is then measured against the Fermi energy instead of $k_BT$, and the linear range is wider.

In the example $F_{-3/2}=0.3654$, and the coefficient is $0.3654/(6\times1.8171)=0.0335$, a fifth of the dilute value. At $\psi_s=\pm10$ mV, numerical solution of (1) gives fields of 0.0216 and 0.0210 MV/cm. The linear value is 0.0213 MV/cm, so the errors are near 1%. At $+100$ mV the field is 0.236 MV/cm, and at $-100$ mV it is 0.180 MV/cm, against a linear value of 0.213 MV/cm. The actual fields are 11% above and 16% below the linear one. The asymmetry comes from the upward curvature of $n(\mu)$, measured by $F_{-3/2}>0$: raising the local Fermi level adds more electrons than an equal lowering removes. At $-100$ mV the surface keeps only 8% of its electrons, and the limit on the exposed donor charge also enters. A density linear in $\psi$ and cut off at zero would give a field 8% below the linear value there, about half of the full shortfall, and no deviation at $+100$ mV or $\pm10$ mV.

## Where the other assumptions fail

**Remark 2 (locality).** Arbitrary degeneracy does not mean arbitrary wavelength. In linear response with the mean electrostatic potential, the electron response at wavevector $Q$ is proportional to

$$\Pi(Q)=2\int\frac{d^3k}{(2\pi)^3}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf Q}}{E_{\mathbf k+\mathbf Q}-E_{\mathbf k}} .$$

For small $Q$ the numerator is $(-\partial f/\partial E)(E_{\mathbf k+\mathbf Q}-E_{\mathbf k})$. The energy differences cancel and $\Pi(0)=dn/d\mu$, as in (2). At finite $Q$, the screening term $1/\lambda^2$ becomes $g(Q)/\lambda^2$, with $g=\Pi(Q)/\Pi(0)$. A thin charge sheet of density $\sigma$ in the bulk then has, at its own position, the potential

$$\psi(0)=\frac{\sigma}{\varepsilon}\int_{-\infty}^{\infty}\frac{dQ}{2\pi}\,\frac{1}{Q^2+g(Q)/\lambda^2}.$$

Setting $g=1$ gives the local result $\sigma\lambda/(2\varepsilon)$. In the example $g(1/\lambda)=0.967$, and the sheet potential is 1.4% above the local value. Locality is thus a good approximation for this disturbance in the bulk.

An oxide wall is a harder case, because the wave functions are suppressed there over a distance of order $1/k_F=2.6$ nm, where $k_F=(3\pi^2N)^{1/3}$. This is more than half of $\lambda$. The local theory misses this dead layer, and the bulk sheet result does not measure its effect.

**Remark 3 (exchange).** Equation (2) shows how an interaction that changes $\mu(n)$ alters the long-wave screening length. To first order, exchange between electrons of equal spin shifts the energy of state $k$ by

$$\Sigma(k)=-\frac{q^2}{\varepsilon}\int\frac{d^3k'}{(2\pi)^3}\frac{f_{k'}}{|\mathbf k-\mathbf k'|^2}
=-\frac{q^2}{4\pi^2\varepsilon k}\int_0^\infty k'f_{k'}\ln\left|\frac{k+k'}{k-k'}\right|dk',$$

where the angular integral produced the logarithm. At fixed density the shift of $\mu$ is the average of $\Sigma$ with weight $k^2(-\partial f/\partial E)$. Put $t=k/k_T$, $s=k'/k_T$, $I=\int_0^\infty f\,dt$ and $L=\ln|(t+s)/(t-s)|$. Since $-df/dt=2tk_BT(-\partial f/\partial E)$, the average becomes

$$\delta\mu=-\frac{q^2k_T}{4\pi^2\varepsilon}\,\frac{J}{I},\qquad J=\iint\left(-\frac{df}{dt}\right)s f(s)L\,dt\,ds ,$$

where the denominator used $\int t(-df/dt)dt=I$. Integrating $J$ by parts in $t$ replaces $L$ by $\partial L/\partial t=2s/(s^2-t^2)$, as a principal value. Hence $J=\iint f(t)f(s)\,2s^2/(s^2-t^2)\,dt\,ds$. Averaging this with its copy under $s\leftrightarrow t$ turns the fraction into 1, so $J=I^2$. The substitution $x=t^2$ gives $I=\sqrt\pi F_{-1/2}/2$, and therefore

$$\delta\mu=-c\,k_BTF_{-1/2},\qquad c=\frac{q^2k_T}{8\pi^{3/2}\varepsilon k_BT}.$$

Differentiating $k_BT\eta+\delta\mu$ with respect to $n$ multiplies $\lambda^2$ by $1-cF_{-3/2}$. Here $c=0.263$, the factor is $1-0.096$, and $\lambda$ falls to 4.46 nm, or by 5%. Correlation is left out, so this is an estimate of size and not a complete correction.

**Remark 4 (bands and donors).** If the band follows $E(1+\alpha E)=\hbar^2k^2/(2m)$ with $\alpha=0.6$ eV⁻¹, recounting the states at the same density gives $\lambda=4.50$ nm, 4% below the parabolic value. Other carriers add their own response to $dn/d\mu$. At the same Fermi level, an upper valley 0.3 eV higher with mass $0.55\,m_0$ adds 0.2%. This share grows quickly with doping. At $10^{19}$ cm⁻³ the Fermi level lies about 0.06 eV below that valley, and the valley and the nonparabolic band together lower $\lambda$ from 3.42 nm to about 2.9 nm. The last row of the table is therefore a result of the one-band model, not a value for a material with such a valley. Holes of mass $0.5\,m_0$ across a 1.4 eV gap add a fraction of about $2\times10^{-24}$.

Donors that could capture electrons would also respond, because positive $\psi$ would lower their positive charge. Capture also removes free electrons, however. Take a dilute gas and donors with a single level that holds at most one electron. If a fraction $p$ of the donors is ionized, the free electrons contribute $pN$ to $k_BT\,dn/d\mu$ and the donors add $p(1-p)N$. The total $p(2-p)N$ is less than $N$, so at fixed doping $\lambda$ is longer than with full ionization. In the example the donor Bohr radius is 9.8 nm and the donor spacing, taken as $N^{-1/3}$, is 7.9 nm. The orbitals overlap strongly, so isolated donor levels are a poor picture and fixed ionized charge is the more reasonable one. A sphere of radius $\lambda$ holds only $4\pi\lambda^3N/3\simeq0.9$ donors on average, so the theorem describes a potential averaged over the plane, not the potential near individual donors.

**Remark 5 (a real layer).** The parameters are rough typical values for an n-type GaAs source or contact layer, and none is far from typical. Of the bulk corrections calculated here, those for the nonparabolic band and for exchange are the largest, 4% and 5% of $\lambda$; correlation and the randomness of the donors were not estimated. Both corrections shorten it; if they act independently, $\lambda$ is about 4.3 nm. The choice of mass matters nearly as much: a band-edge mass of $0.063\,m_0$ with permittivity 12.9 and the same two corrections gives about 4.4 nm. At a real surface the dead layer and the size of the band bending can matter more. Surface states on GaAs can produce a bending of several tenths of a volt, far outside the linear range. The nonlinear first integral is then the better starting point, while $\lambda$ still governs the weak tail deep in the layer. Further values are in the numerical output.

## Values computed for the example and the checks

```
mass ratio m/m0 = 0.07
relative permittivity = 13.0
donor density = 2.00e+18 cm^-3
temperature = 300 K
kT = 0.02585 eV
Nc = 4.6475e+17 cm^-3
N/Nc = F_1/2 = 4.3034
eta = 2.8997
EF - Ec = 0.0750 eV
F_-1/2 = 1.8171
F_-3/2 = 0.3654
R = F_1/2/F_-1/2 = 2.3683
zero-temperature Fermi energy = 0.0827 eV
screening length = 4.6896 nm = 46.896 angstrom
measured Poisson decay length = 4.6896 nm
Debye length = 3.0474 nm
Thomas-Fermi length = 4.4500 nm
N=1e+16 cm^-3: eta=-3.831, lambda=43.260, Debye=43.096, TF=10.761 nm
N=1e+17 cm^-3: eta=-1.460, lambda=14.134, Debye=13.628, TF=7.332 nm
N=1e+18 cm^-3: eta=1.505, lambda=5.650, Debye=4.310, TF=4.995 nm
N=1e+19 cm^-3: eta=9.263, lambda=3.420, Debye=1.363, TF=3.403 nm
lambda at 250 K = 4.6118 nm
lambda at 350 K = 4.7783 nm
lambda at 400 K = 4.8753 nm
psi_s=-0.10 V: field=0.17971, linear=0.21324 MV/cm
psi_s=-0.01 V: field=0.02104, linear=0.02132 MV/cm
psi_s=+0.01 V: field=0.02159, linear=0.02132 MV/cm
psi_s=+0.10 V: field=0.23603, linear=0.21324 MV/cm
field-ratio slope per unit u = 0.03351
polarization ratio at Q=1/lambda = 0.9674
sheet potential, nonlocal/local = 1.0144
1/kF = 2.566 nm
nonparabolicity alpha = 0.60 eV^-1
lambda with nonparabolic band = 4.5038 nm
exchange shift = -0.01237 eV
exchange coefficient c = 0.2634
lambda with exchange = 4.4582 nm
upper valley: offset=0.30 eV, mass=0.55 m0
upper-valley response / main band = 2.009e-03
holes: gap=1.40 eV, mass=0.50 m0
hole response / main band = 1.750e-24
mean donor spacing N^(-1/3) = 7.937 nm
donor Bohr radius = 9.828 nm
N^(1/3) * Bohr radius = 1.238
```
